\section*{Steady carrier escape from an irradiated oxide with bimolecular recombination, part 2}

An oxide layer of thickness $L$ between two electrodes is irradiated uniformly and continuously. We ask what fraction of the separated electron--hole pairs escapes recombination. Here $G$ is the number of pairs supplied per unit volume and time, with geminate losses already left out, and $R$ is the bimolecular recombination coefficient. The thickness-averaged densities $n$ of mobile electrons and $p$ of mobile holes obey
\begin{align}
\frac{dn}{dt}&=G-\frac{n}{\tau_e}-Rnp, \label{eq:n}\\
\frac{dp}{dt}&=G-\frac{p}{\tau_h}-Rnp. \label{eq:p}
\end{align}
The sweep-out times $\tau_e$ and $\tau_h$ describe electrons leaving through the anode and holes leaving through the cathode. In the numerical example, densities are in cm$^{-3}$, $G$ in cm$^{-3}$s$^{-1}$, $R$ in cm$^3$/s and times in s.

These equations replace the average of the local product of densities by the product of the averages, hold the applied field fixed, and leave out capture in traps.

The escaping fraction $f$ is the rate at which carriers of one sign leave, divided by the rate at which pairs are supplied. In the steady state it is the same for both signs. With $s^2=GR\tau_e\tau_h$,
\begin{equation}
f=\frac{2}{1+\sqrt{1+4s^2}},\qquad s^2f^2=1-f, \label{eq:recall}
\end{equation}
with densities $n=Gf\tau_e$ and $p=Gf\tau_h$. For $s\gg1$, $f$ tends to $1/s$, the square-root limit in dose rate. This is called the averaged model below.

Small deviations from its steady state decay at two rates, with sum $T=1/\tau_e+1/\tau_h+Rn+Rp$ and product
\begin{equation}
D=\left(\frac1{\tau_e}+Rp\right)\left(\frac1{\tau_h}+Rn\right)-R^2np
=\frac1{\tau_e\tau_h}+\frac{Rn}{\tau_e}+\frac{Rp}{\tau_h}. \label{eq:det}
\end{equation}
When the two rates are far apart, the slower one is close to $D/T$.

It remains to connect the sweep-out times with drift, to find what averaging costs, and to include the field of the carriers.

\subsection{Drift in a uniform field}

Let the cathode be at $x=0$ and the anode at $x=L$. Electrons drift towards the anode with speed $v_e=\mu_eE$ and holes towards the cathode with speed $v_h=\mu_hE$, where $E$ is the magnitude of the applied field and $\mu_e$, $\mu_h$ are the mobilities. The transit times are $t_e=L/v_e$ and $t_h=L/v_h$. Diffusion is neglected, and the electrodes inject no carriers. In this subsection $n(x)$ and $p(x)$ are local densities.

\paragraph{Proposition 3.} Let $K=GRt_et_h$. The slab has the escaping fraction
\begin{equation}
f=\frac{\sin2\theta}{2\theta},\qquad \sqrt K=\frac{2\theta}{\cos\theta},\qquad 0<\theta<\frac\pi2. \label{eq:slab}
\end{equation}
In the steady state, the average electron and hole contents divided by the escape rate equal $\tau_e=t_e/2$ and $\tau_h=t_h/2$ at every $K$. With these times, so that $K=4s^2$, the averaged model underestimates $f$.

\paragraph{Proof.} The electron flux $J_e=v_en$ grows towards the anode, and the hole flux $J_h=v_hp$ grows towards the cathode:
\begin{equation}
\frac{dJ_e}{dx}=G-Rnp,\qquad -\frac{dJ_h}{dx}=G-Rnp .
\end{equation}
Subtraction shows that $J_e+J_h$ is constant. Without injection $J_h(L)=0$, so this constant equals $J_e(L)$, the number of electrons escaping per unit area and time, which is $GLf$. Put $\xi=x/L$ and $y=J_e/(GL)$. Then $J_h/(GL)=f-y$, $n=Gt_ey$ and $p=Gt_h(f-y)$, and
\begin{equation}
\frac{dy}{d\xi}=1-Ky(f-y),\qquad y(0)=0,\quad y(1)=f. \label{eq:y}
\end{equation}

Let $u=y-f/2$. Since $y(f-y)=f^2/4-u^2$,
\begin{equation}
\frac{du}{d\xi}=A+Ku^2,\qquad A=1-\frac{Kf^2}4 .
\end{equation}
The solution must rise from $u=-f/2$ to $u=f/2$. If $A$ were zero or negative, the right side would vanish at $u=-\sqrt{-A/K}$, which lies above the starting value because $-A/K<f^2/4$. The solution could not pass that point, so $A>0$. Integration gives
\begin{equation}
u=\sqrt{\frac AK}\,\tan\!\left[\sqrt{AK}\,(\xi-\tfrac12)\right]. \label{eq:tan}
\end{equation}
The constant of integration is $1/2$ because the end values of $u$ are opposite and the tangent is odd and increasing.

Write $\theta=\sqrt{AK}/2$. Then $A=4\theta^2/K$ and $\sqrt{A/K}=2\theta/K$, and the condition at $\xi=1$ reads $f=(4\theta/K)\tan\theta$. Insert both in $A+Kf^2/4=1$:
\begin{equation}
\frac{4\theta^2}{K}\left(1+\tan^2\theta\right)=1,\qquad\text{so}\qquad K=\frac{4\theta^2}{\cos^2\theta}.
\end{equation}
With this $K$, $f=\tan\theta\cos^2\theta/\theta=\sin\theta\cos\theta/\theta$, which is \eqref{eq:slab}. As $\theta$ goes from $0$ to $\pi/2$, $2\theta/\cos\theta$ rises from zero without bound, so each $K$ has one $\theta$.

Since $u$ is odd about the middle, the average of $y$ is $f/2$. The average electron density is $Gt_ef/2$, and the escape rate per unit volume is $Gf$. Their ratio is $t_e/2$. The same argument for $f-y$ gives $t_h/2$.

Finally, integrate \eqref{eq:y} over the slab:
\begin{equation}
1-f=K\int_0^1y(f-y)\,d\xi<\frac{Kf^2}{4}=s^2f^2, \label{eq:ineq}
\end{equation}
because $y(f-y)$ is below $f^2/4$ except at the middle. Thus $s^2f^2+f-1>0$ for the slab. This expression increases with $f$ and vanishes at the averaged value, so the slab value is larger. $\square$

In the steady state the averaged model therefore errs in the recombination term alone. During a transient the sweep-out term is inexact too: just after the beam is switched on, the hole content divided by the escape rate is close to $t_h$, and it falls to $t_h/2$ over one transit. Electrons are concentrated near the anode and holes near the cathode, so they overlap less than their averages suggest. At small $K$, \eqref{eq:slab} gives $K\approx4\theta^2$ and $f\approx1-(2\theta)^2/6\approx1-K/6$, whereas the averaged loss is $s^2=K/4$. At large $K$, $\theta\to\pi/2$ and
\begin{equation}
f=\frac{2\sin\theta}{\sqrt K}\longrightarrow\frac2{\sqrt K}=\frac1s .
\end{equation}
The high-rate limit is the same in both models. Between these ends, \eqref{eq:y} was solved by quadrature and a root search for 26 logarithmically spaced values of $K$ from $0.1$ to $10^4$. The largest ratio of slab to averaged fraction among them was 1.10, at $K=10$.

\subsection{The field of the carriers}

A diffusion-limited estimate of $R$ follows from Gauss's law. A hole produces the field $e/(4\pi\varepsilon r^2)$, where $e$ is the elementary charge and $\varepsilon$ the permittivity. Electrons of uniform density $n$ drift inwards through a sphere of radius $r$ at the total rate $4\pi r^2n\mu_ee/(4\pi\varepsilon r^2)=ne\mu_e/\varepsilon$. A uniform applied field adds no net flow through the sphere. Since the hole also moves, the relative mobility enters, and
\begin{equation}
R=\frac{e(\mu_e+\mu_h)}{\varepsilon}. \label{eq:langevin}
\end{equation}
This Langevin coefficient assumes that every electron drawn in is captured.

\paragraph{Proposition 4.} Let $\mu_h\ll\mu_e$ and let $R$ be given by \eqref{eq:langevin}. In the averaged model, the field change across the layer due to the mobile holes, relative to the applied field, is
\begin{equation}
\Sigma=\frac{epL}{\varepsilon E}=\sqrt{1+K}-1=\frac{2(1-f)}{f}. \label{eq:sigma}
\end{equation}

\paragraph{Proof.} Replace $e/\varepsilon$ by $R/\mu_e$ and use $L/(\mu_eE)=t_e=2\tau_e$. Then $\Sigma=2Rp\tau_e$. With $p=Gf\tau_h$ this is $2s^2f$. The relation $s^2f^2=1-f$ turns it into $2(1-f)/f$. From \eqref{eq:recall}, $2/f=1+\sqrt{1+4s^2}$, so $2/f-2=\sqrt{1+K}-1$. $\square$

Recombination and the field change due to the holes thus grow together, although the effect of this field change on $f$ stays much smaller than the recombination loss as long as $\Sigma$ is below about one, as the example below shows. In the averaged model the hole field change equals the applied field at $K=3$, where one third of the pairs recombine. In the high-rate regime $\Sigma\gg1$, which contradicts the fixed field. If $R$ is smaller than the Langevin value at the same $K$, $\Sigma$ is larger by the factor of reduction. For such an oxide the square-root limit is a property of the rate equations, and its use needs a separate solution for the field.

\subsection{A worked oxide layer}

The example is a 100 nm oxide at 0.50 MV/cm, or 5.0 V, and 300 K under a continuous electron beam. The parameters are rough values in the regime of thermally grown SiO$_2$: density 2.2 g/cm$^3$, 17 eV per pair, a fraction 0.5 of pairs surviving geminate recombination, relative permittivity 3.9, $\mu_e=20$ cm$^2$/Vs and an effective $\mu_h=2\times10^{-9}$ cm$^2$/Vs. The dose rate is $10^6$ rad/s, or $10^4$ Gy/s.

One rad is $10^{-5}$ J/g, so each rad creates
\begin{equation}
\frac{10^{-5}\times2.2}{17\times1.602\times10^{-19}}=8.08\times10^{12}\ \text{pairs/cm}^3 .
\end{equation}
Half of them survive, and $G=4.04\times10^{18}$ cm$^{-3}$s$^{-1}$. Equation \eqref{eq:langevin} gives $R=9.28\times10^{-6}$ cm$^3$/s. The transit times are
\begin{equation}
t_e=\frac{10^{-5}}{20\times5\times10^5}=1.0\times10^{-12}\ \text{s},\qquad
t_h=\frac{10^{-5}}{2\times10^{-9}\times5\times10^5}=1.0\times10^{-2}\ \text{s}.
\end{equation}
The sweep-out times are half of these, and their geometric mean is $5.0\times10^{-8}$ s. Hence
\begin{align}
s^2&=4.04\times10^{18}\times9.28\times10^{-6}\times(5.0\times10^{-8})^2=0.0937,\\
f&=\frac2{1+\sqrt{1+0.375}}=0.921 .
\end{align}
About 8\% of the separated pairs recombine. The escaping flux $GLf$ is $3.7\times10^{13}$ pairs/cm$^2$s, a current density of 6.0 $\mu$A/cm$^2$. The densities are far from equal: $n=1.9\times10^6$ and $p=1.9\times10^{16}$ cm$^{-3}$.

The dependence on dose rate in the averaged model, with all other inputs fixed, is as follows.
\begin{center}
\begin{tabular}{ccccc}
rad/s & $s^2$ & $f$ & $1/s$ & $\Sigma$\\ \hline
$10^5$ & 0.0094 & 0.991 & 10.3 & 0.019\\
$10^6$ & 0.094 & 0.921 & 3.27 & 0.17\\
$10^7$ & 0.94 & 0.629 & 1.03 & 1.2\\
$10^8$ & 9.4 & 0.278 & 0.327 & 5.2\\
$10^{10}$ & 937 & 0.0321 & 0.0327 & 60
\end{tabular}
\end{center}
At $10^8$ rad/s the limit exceeds $f$ by 18\% of $f$, and at $10^{10}$ rad/s by 1.6\%. By then $\Sigma$ is 60. The rows with $\Sigma>1$, from $10^7$ rad/s on, contradict the fixed field, so they illustrate the algebra and do not predict the behaviour of this oxide.

At $10^6$ rad/s the slab formula applies with $\sqrt K=0.612$. This gives $\theta=0.293$ and $f=0.944$, so averaging lowers $f$ by about 0.02. To include the field of the carriers, let $F$ be the local field divided by $E$. The field points towards the cathode, so positive charge makes its magnitude fall towards the anode. Neglecting the charge of the few electrons,
\begin{equation}
\frac{dy}{d\xi}=1-\frac{Ky(f-y)}{F^2},\quad
\frac{dF}{d\xi}=-\frac{S(f-y)}{F},\quad \int_0^1F\,d\xi=1, \label{eq:poisson}
\end{equation}
with $S=eGt_hL/(\varepsilon E)$. The Langevin coefficient makes $S=K$ for $\mu_h\ll\mu_e$. A collocation solution of the full boundary-value problem gives $f=0.943$, with $F=1.11$ at the cathode and $0.94$ at the anode. At $3\times10^6$ rad/s the averaged, slab and self-consistent fractions are 0.814, 0.858 and 0.852.

The field differs between cathode and anode by 17\% of the applied field, yet $f$ hardly changes. To lowest order $y=\xi$ and $f=1$ in the field equation, so $F=1+g$ with $g=S[(1-\xi)^2/2-1/6]$, whose average is zero. The added loss is
\begin{equation}
-2K\int_0^1\xi(1-\xi)g\,d\xi=-2KS\left(\frac1{40}-\frac1{36}\right)=\frac{KS}{180}. \label{eq:small}
\end{equation}
The function $g$ changes sign at $1-\xi=1/\sqrt3$. The cathode side of this point contributes $-0.0137\,KS$ to the added loss and the anode side $+0.0192\,KS$, so the stronger field near the cathode offsets about 70\% of the extra loss near the anode. For $K=S=0.375$ the added loss is 0.0008.

\subsection{Comparison with real oxides}

The energy per pair and the electron mobility are of typical size for thermal SiO$_2$. The dose rate is far above that of natural space radiation. One assumption that real oxides break strongly is the single hole transit time: hole transport is dispersive, with arrival times spread over decades, and it slows markedly on cooling. With everything else fixed, a hole mobility ten times larger gives $f=0.991$ in the averaged model, and one ten times smaller gives $0.629$. The latter case has $\Sigma=1.2$, outside the fixed-field regime, and \eqref{eq:poisson} gives about $0.66$ for it. The effective hole mobility is the least certain input: at small $K$ the loss is inversely proportional to it, and a value a hundred times larger leaves a loss of only 0.1\%. The surviving yield also depends on the field and is held fixed here.

The electron speed, $10^7$ cm/s, is high enough for velocity saturation to matter. Halving it at fixed $R$ gives $f=0.861$. If $R$ is halved too, $Rt_e$ and therefore $f$ stay the same. Diffusion is measured by the thermal voltage over the applied voltage, 0.5\%. With absorbing electrodes about this share of each carrier diffuses back to the wrong electrode, which lowers the collected current by about 1\%, more than the space-charge correction found above. This estimate leaves out the image force. Next to a metal electrode it outweighs the applied field within $\sqrt{e/(16\pi\varepsilon E)}=1.4$ nm, more than the diffusion length $kT/(eE)=0.5$ nm. With diffusion over the resulting barrier, the zone from which a carrier returns to the near electrode has an effective width of about 1.8 nm, so the loss to the wrong electrodes is about 3.5\%, and up to 4.5\% if an optical permittivity of about 2.15 applies to the image force.

Trapped holes limit the duration of the steady state. Suppose, as a rough choice, that 10\% of the escaping holes are trapped 3 nm from the cathode. A trapped sheet density $N$ at depth $d$ raises the field on its cathode side by $eN/\varepsilon$ above the field in the rest of the layer. At fixed voltage the latter falls by $eNd/(\varepsilon L)$. If no trapped hole is neutralized, it is 10\% lower after about 1 s. The trapped holes outnumber the mobile ones after about 50 ms, and they can capture the electrons created between the cathode and the sheet. With the yield held fixed these are $d/L=3\%$ of the supply, so $f$ can fall by up to 0.03 on this account, as much as the averaging error, and the sheet then builds up somewhat more slowly. The stronger field in that gap raises the yield there. An Onsager escape probability fitted to 0.5 at the applied field gives 0.87 in the gap and 0.46 in the bulk once the bulk field is 10\% lower, which raises the bound to about 0.055. The mobile carriers settle much sooner. In the averaged model $D/T$ is about 220 s$^{-1}$, a decay time near 5 ms, and the drift slab settles in about one hole transit, 10 ms. With a single hole transit time, and with $Rt_e$ as assumed, the model thus describes the escaping fraction of electrons, to a few hundredths, in a window from some tens of milliseconds to a fraction of a second. The share of holes that reaches the cathode is lower by the trapped 10\% from the start, about $0.85$, so with trapping $f$ is no longer the same for both signs. Dispersive hole transport changes both the window and the value of $f$, because slow holes pile up until recombination removes them. Take the averaged model with power-law exit times of dispersion parameter 0.25, a rough value for thermal SiO$_2$, with no deepest trap level and with a median time matched to the single transit time. Then $f$ keeps falling for some hundred milliseconds and levels off at about 0.66 if the median exit time is 5 ms, or 0.79 if the median full transit is 10 ms, instead of 0.92. The first value already has $\Sigma\approx1$. The fractions found above therefore belong to the model with one transit time and are not predictions for a real thermal oxide.

The remaining effects are small at early times. With a rough heat capacity of 0.7 J/gK and no heat loss, the layer warms by 0.14 K during one hole transit, but by 14 K in 1 s. Since hole transport depends strongly on temperature, the later part of the window needs heat removal. For a triangular barrier of height $\phi=3.1$ eV and an electron mass $m$ of 0.42 free-electron masses, the tunnelling factor $\exp[-4\sqrt{2m}\,\phi^{3/2}/(3e\hbar E)]$ is about $e^{-483}$. The applied field is 5\% of a rough breakdown field of 10 MV/cm. Both figures refer to the applied field. Once the trapped sheet has lowered the bulk field by 10\%, the field in the 3 nm next to the cathode is about 2.1 MV/cm, or 21\% of breakdown. Tunnelling from the cathode to the trapped holes is not covered by this estimate.

Numbers in the example were calculated in double precision.
